# Two-Frequency Capacitance of a Leaky Capacitor with Unknown Series Resistance: a numerical check

```python
"""Two-frequency capacitance of a leaky capacitor with series resistance.

Result under test:
 C = [w1^2 Cm1 (1+D1^2) - w2^2 Cm2 (1+D2^2)] / (w1^2 - w2^2)
C, G : true parallel capacitance and conductance; Rs : series resistance
Cm, D: parallel-mode capacitance and dissipation read by the meter
w    : angular frequency. SI units inside; engineering units in print.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def circuit_impedance(w, C, G, Rs):
    return Rs + 1 / (G + 1j * w * C)


def meter_reading(w, Z):
    admittance = 1 / Z
    return admittance.imag / w, admittance.real / admittance.imag


def two_frequency_C(w1, reading1, w2, reading2):
    S1 = reading1[0] * (1 + reading1[1]**2)
    S2 = reading2[0] * (1 + reading2[1]**2)
    return (w1**2 * S1 - w2**2 * S2) / (w1**2 - w2**2)


def extract_all(w1, reading1, w2, reading2):
    C = two_frequency_C(w1, reading1, w2, reading2)
    S1, S2 = [c * (1 + d*d) for c, d in (reading1, reading2)]
    intercept = w1**2 * w2**2 * (S2 - S1) / (w1**2 - w2**2)
    G = np.sqrt(C * intercept)
    resistances = []
    for w, (c, d) in ((w1, reading1), (w2, reading2)):
        real_part = d / (w * c * (1 + d*d))
        resistances.append(real_part - G / (G*G + (w*C)**2))
    return C, G, resistances[0], resistances[1]


def time_domain_reading(w, C, G, Rs):
    """Drive with cos(theta), wait one period, project the current."""
    def slope(theta, v):
        return ((np.cos(theta) - v) / Rs - G * v) / (w * C)
    theta = 2*np.pi + np.arange(400) * 2*np.pi / 400
    run = solve_ivp(slope, (0, 4*np.pi), [0.0], method="DOP853",
                    t_eval=theta, rtol=1e-10, atol=1e-12,
                    max_step=2*np.pi/400)
    assert run.success
    current = (np.cos(theta) - run.y[0]) / Rs
    G_read = 2 * np.mean(current * np.cos(theta))
    B_read = -2 * np.mean(current * np.sin(theta))
    return B_read / w, G_read / B_read


def ladder_impedance(w, C, G, R_total, sections=400):
    """Resistive plate contacted at one edge, as symmetric T sections."""
    half = R_total / (2 * sections)
    shunt = (G + 1j * w * C) / sections
    Y = 0j
    for _ in range(sections):
        node = shunt + Y / (1 + Y * half)
        Y = node / (1 + node * half)
    return 1 / Y


# Rough typical values for a thin SiO2 gate capacitor in accumulation
t_ox, charge_depth = 1.5e-9, 1.0e-9
k_ox, k_si = 3.9, 11.7
area = 1000e-12
J_leak, V_slope, V_ox = 2.0e4, 0.20, 1.0
Rs = 500.0
f1, f2 = 5e6, 1e6
w1, w2 = 2*np.pi*f1, 2*np.pi*f2
C = epsilon_0 * area / (t_ox/k_ox + charge_depth/k_si)
G = J_leak * area / V_slope

# Readings from the time-domain definition, then extraction
m1 = time_domain_reading(w1, C, G, Rs)
m2 = time_domain_reading(w2, C, G, Rs)
C_x, G_x, R1_x, R2_x = extract_all(w1, m1, w2, m2)
assert abs(C_x/C - 1) < 1e-6
assert abs(G_x/G - 1) < 1e-5
assert abs(R1_x - Rs) < 0.1 and abs(R2_x - Rs) < 0.1
for w, m in ((w1, m1), (w2, m2)):
    C_formula = C / ((1 + Rs*G)**2 + (w*Rs*C)**2)
    D_formula = G*(1 + Rs*G)/(w*C) + w*Rs*C
    assert abs(m[0]/C_formula - 1) < 1e-6
    assert abs(m[1]/D_formula - 1) < 1e-6

# Random circuits, with a different series resistance at each frequency
rng = np.random.default_rng(4)
for _ in range(200):
    Ct = 10**rng.uniform(-12, -10)
    Gt = w2 * Ct * 10**rng.uniform(-2, 1)
    Ra, Rb = 10**rng.uniform(0, 3, 2)
    a = meter_reading(w1, circuit_impedance(w1, Ct, Gt, Ra))
    b = meter_reading(w2, circuit_impedance(w2, Ct, Gt, Rb))
    assert abs(two_frequency_C(w1, a, w2, b)/Ct - 1) < 1e-8


def noise_gain(wa, wb):
    total = 0
    for w in (wa, wb):
        D = G*(1 + Rs*G)/(w*C) + w*Rs*C
        total += (w*w + (G/C)**2)**2 * (1 + D*D)
    return np.sqrt(total) / abs(wa**2 - wb**2)


def noise_monte_carlo(wa, wb, eps, samples=200000):
    readings = []
    for w in (wa, wb):
        factor = 1 + eps*rng.standard_normal(samples)
        phase = np.exp(1j*eps*rng.standard_normal(samples))
        Z = circuit_impedance(w, C, G, Rs) * factor * phase
        readings.append(meter_reading(w, Z))
    values = two_frequency_C(wa, readings[0], wb, readings[1])
    return np.std(values) / C


eps = 1e-3
w_low = 2*np.pi*1e5
gain_high, gain_low = noise_gain(w1, w2), noise_gain(w2, w_low)
mc_high = noise_monte_carlo(w1, w2, eps)
mc_low = noise_monte_carlo(w2, w_low, eps)
assert abs(mc_high/(eps*gain_high) - 1) < 0.02
assert abs(mc_low/(eps*gain_low) - 1) < 0.02

# Frequency of least measured dissipation
search = minimize_scalar(
    lambda x: meter_reading(10**x, circuit_impedance(10**x, C, G, Rs))[1],
    bounds=(5, 9), method="bounded", options={"xatol": 1e-8})
w_best = np.sqrt(G*(1 + Rs*G)/Rs) / C
D_best = 2*np.sqrt(Rs*G*(1 + Rs*G))
assert abs(10**search.x/w_best - 1) < 1e-5
assert abs(search.fun/D_best - 1) < 1e-8


def bias_from_impedances(Z1, Z2):
    estimate = two_frequency_C(w1, meter_reading(w1, Z1),
                               w2, meter_reading(w2, Z2))
    return estimate/C - 1


Z1 = circuit_impedance(w1, C, G, Rs)
Z2 = circuit_impedance(w2, C, G, Rs)

# Bias from unequal conductances: exact law
direct = bias_from_impedances(circuit_impedance(w1, C, 2*G, Rs), Z2)
law = ((2*G)**2 - G**2) / (C*C*(w1**2 - w2**2))
assert abs(direct/law - 1) < 1e-8

# Bias from inductance and distributed resistance: first-order laws
Y_sum = C*(w1**2 + w2**2) + 2*G*G/C
L_test = 50e-9
direct = bias_from_impedances(Z1 + 1j*w1*L_test, Z2 + 1j*w2*L_test)
assert abs(direct/(L_test*Y_sum) - 1) < 0.01
R_test = 300.0
direct = bias_from_impedances(ladder_impedance(w1, C, G, R_test),
                              ladder_impedance(w2, C, G, R_test))
assert abs(direct/(-C*R_test**2/45*Y_sum) - 1) < 0.02

# Neglected effects for the example
L = 0.5e-6
bias_L = bias_from_impedances(Z1 + 1j*w1*L, Z2 + 1j*w2*L)
R_plate = 3*Rs
P1 = ladder_impedance(w1, C, G, R_plate)
P2 = ladder_impedance(w2, C, G, R_plate)
bias_plate = bias_from_impedances(P1, P2)
plate_fit = extract_all(w1, meter_reading(w1, P1),
                        w2, meter_reading(w2, P2))
C_stray = 0.1e-12
bias_stray = bias_from_impedances(1/(1/Z1 + 1j*w1*C_stray),
                                  1/(1/Z2 + 1j*w2*C_stray))
# Constant loss tangent from a causal power law; C is its value at f1
loss_tangent = 0.01
power = 1 - 2*np.arctan(loss_tangent)/np.pi
K = w1*C / ((1j*w1)**power).imag
bias_loss = bias_from_impedances(Rs + 1/(G + K*(1j*w1)**power),
                                 Rs + 1/(G + K*(1j*w2)**power))
# Exponential leakage current under a finite test voltage: G shifts only,
# for a pure sinusoid at fixed bias (no rectified current or harmonics)
V_test = 0.025
angle = np.arange(256) * 2*np.pi/256
G_ac = []
for w in (w1, w2):
    ratio = V_test/V_slope / abs(1 + Rs*(G + 1j*w*C))
    G_ac.append(G*2*np.mean(np.exp(ratio*np.cos(angle))
                            * np.cos(angle))/ratio)
bias_amp = bias_from_impedances(circuit_impedance(w1, C, G_ac[0], Rs),
                                circuit_impedance(w2, C, G_ac[1], Rs))
field = V_ox/t_ox * 1e-8
rough_breakdown = 12.0


def thickness_nm(capacitance):
    return k_ox*epsilon_0*area/capacitance*1e9


print(f"oxide thickness = {t_ox*1e9:.2f} nm")
print(f"mean depth of added charge (rough) = {charge_depth*1e9:.2f} nm")
print(f"relative permittivity SiO2, Si = {k_ox}, {k_si}")
print(f"area = {area*1e12:.0f} um2")
print(f"leakage density (rough) = {J_leak*1e-4:.2f} A/cm2")
print(f"leakage voltage slope (rough) = {V_slope:.2f} V")
print(f"input C = {C*1e12:.4f} pF")
print(f"input G = {G*1e6:.2f} uS")
print(f"input Rs = {Rs:.1f} ohm")
for name, f, w, m in (("f1", f1, w1, m1), ("f2", f2, w2, m2)):
    S = m[0]*(1 + m[1]**2)
    print(f"{name} = {f*1e-6:.1f} MHz")
    print(f"  parallel reading C' = {m[0]*1e12:.4f} pF")
    print(f"  dissipation D' = {m[1]:.5f} (no unit)")
    print(f"  series capacitance S = {S*1e12:.4f} pF")
    print(f"  f^2 S = {f*f*S:.4f} F Hz^2")
    print(f"  C' error against C = {100*(m[0]/C-1):.2f} %")
print(f"extracted C = {C_x*1e12:.4f} pF")
print(f"extracted G = {G_x*1e6:.3f} uS")
print(f"extracted Rs at f1, f2 = {R1_x:.2f}, {R2_x:.2f} ohm")
print(f"equivalent thickness from C = {thickness_nm(C_x):.3f} nm")
print(f"equivalent thickness from C'1 = {thickness_nm(m1[0]):.3f} nm")
print(f"lowest-D' frequency = {w_best/(2*np.pi)*1e-6:.3f} MHz")
print(f"lowest D' = {D_best:.4f} (no unit)")
print(f"modulus error = {100*eps:.2f} %")
print(f"phase error = {eps*1e3:.2f} mrad")
print(f"noise gain, 5 and 1 MHz = {gain_high:.3f} (no unit)")
print(f"noise gain, 1 and 0.1 MHz = {gain_low:.3f} (no unit)")
print(f"Monte Carlo sigma_C/C, 5 and 1 MHz = {100*mc_high:.3f} %")
print(f"Monte Carlo sigma_C/C, 1 and 0.1 MHz = {100*mc_low:.3f} %")
print(f"series inductance (rough) = {L*1e6:.2f} uH")
print(f"  C bias from inductance = {100*bias_L:.3f} %")
print(f"distributed plate resistance = {R_plate:.0f} ohm")
print(f"  C bias from plate = {100*bias_plate:.3f} %")
print(f"  first-order plate bias = {-100*C*R_plate**2/45*Y_sum:.3f} %")
print(f"  plate Rs at f1, f2 = {plate_fit[2]:.1f}, {plate_fit[3]:.1f} ohm")
print(f"stray capacitance (rough) = {C_stray*1e12:.2f} pF")
print(f"  C bias from stray = {100*bias_stray:.3f} %")
print(f"loss tangent (generous) = {loss_tangent:.3f} (no unit)")
print(f"  C bias from loss and dispersion = {100*bias_loss:.3f} %")
print(f"test voltage amplitude = {V_test*1e3:.1f} mV")
print(f"  G shift at f2 (sinusoid, fixed bias) = {100*(G_ac[1]/G-1):.3f} %")
print(f"  C bias from these G shifts alone = {100*bias_amp:.6f} %")
print(f"dc drop across Rs = {J_leak*area*Rs*1e3:.2f} mV")
print(f"oxide voltage = {V_ox:.2f} V")
print(f"oxide field = {field:.2f} MV/cm")
print(f"field / rough breakdown field = {field/rough_breakdown:.2f}")
print(f"thickness error if C is all oxide = "
      f"{100*(thickness_nm(C_x)/(t_ox*1e9)-1):.1f} %")
print("tests ok")
```

Printed output:

```
oxide thickness = 1.50 nm
mean depth of added charge (rough) = 1.00 nm
relative permittivity SiO2, Si = 3.9, 11.7
area = 1000 um2
leakage density (rough) = 2.00 A/cm2
leakage voltage slope (rough) = 0.20 V
input C = 18.8353 pF
input G = 100.00 uS
input Rs = 500.0 ohm
f1 = 5.0 MHz
  parallel reading C' = 15.8275 pF
  dissipation D' = 0.47331 (no unit)
  series capacitance S = 19.3732 pF
  f^2 S = 484.3301 F Hz^2
  C' error against C = -15.97 %
f2 = 1.0 MHz
  parallel reading C' = 17.0301 pF
  dissipation D' = 0.94641 (no unit)
  series capacitance S = 32.2836 pF
  f^2 S = 32.2836 F Hz^2
  C' error against C = -9.58 %
extracted C = 18.8353 pF
extracted G = 100.000 uS
extracted Rs at f1, f2 = 500.00, 500.00 ohm
equivalent thickness from C = 1.833 nm
equivalent thickness from C'1 = 2.182 nm
lowest-D' frequency = 3.872 MHz
lowest D' = 0.4583 (no unit)
modulus error = 0.10 %
phase error = 1.00 mrad
noise gain, 5 and 1 MHz = 1.189 (no unit)
noise gain, 1 and 0.1 MHz = 6.955 (no unit)
Monte Carlo sigma_C/C, 5 and 1 MHz = 0.119 %
Monte Carlo sigma_C/C, 1 and 0.1 MHz = 0.697 %
series inductance (rough) = 0.50 uH
  C bias from inductance = 1.030 %
distributed plate resistance = 1500 ohm
  C bias from plate = -1.822 %
  first-order plate bias = -1.921 %
  plate Rs at f1, f2 = 482.0, 404.1 ohm
stray capacitance (rough) = 0.10 pF
  C bias from stray = 0.428 %
loss tangent (generous) = 0.010 (no unit)
  C bias from loss and dispersion = 0.279 %
test voltage amplitude = 25.0 mV
  G shift at f2 (sinusoid, fixed bias) = 0.177 %
  C bias from these G shifts alone = -0.000744 %
dc drop across Rs = 10.00 mV
oxide voltage = 1.00 V
oxide field = 6.67 MV/cm
field / rough breakdown field = 0.56
thickness error if C is all oxide = 22.2 %
tests ok
```
